**Right-censored Weibull fitting and the bias from discarded survivors**

The program fits the Weibull slope $\beta$ and characteristic lifetime $\eta$ by solving a one-dimensional profile-likelihood equation with a bracketed Newton method. It asserts agreement with direct two-parameter maximization of the likelihood, and it compares the derivatives and standard errors with finite differences. For 40 simulated capacitors, 23 of them survivors at 120 s, the censored fit gives $\beta=1.99$ and $\eta=160.8$ s, while failures alone give 2.85 and 83.0 s; the true values are 2 and 200 s. In 2000 repeated experiments it asserts that discarding survivors raises the slope and puts the fitted lifetime below the stop time. In the 1997 experiments with at most half the devices failed, it also asserts that the censored lifetime lies above the stop time. The program confirms the golden-ratio slope error for very early stopping and shows that the biased fit can predict the earliest failures too late. It also exhibits a reversal, in which one extremely late survivor among 100,000 failures lowers the refitted lifetime. The remaining output sizes defects, thickness spread, temperature error, reading interval, series voltage drop and self-heating. The last two rest on a simple tunnelling current that omits image-force lowering and is uncertain by about an order of magnitude, so their printed digits are only rough guides.

## Numerical verification

```python
"""Right-censored Weibull fit and the effect of discarding survivors.

Survival probability is exp(-(t/eta)**beta): beta is the slope and eta the
characteristic lifetime. With r failures, eta**beta = sum_all(t**beta)/r and
beta is the unique zero of
 g = sum_all(t**beta*ln t)/sum_all(t**beta) - 1/beta - mean_failed(ln t).
For a common stop time and at most half failed, a fit to failures alone
gives eta below the stop time, while the censored fit gives eta above it.
With most devices failed, the censored eta can fall below the stop time. It
usually stays above the failures-only eta, but a rare, extremely late
survivor can reverse the order of these two fitted values.
Times are in seconds unless a dimensionless test is indicated.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize
from scipy.stats import weibull_min


def profile(beta, times, failed, weights=None):
    """Return g, dg/dbeta and the weighted mean of ln(time)."""
    w = np.ones(len(times)) if weights is None else weights
    log_max = np.log(times.max())
    y = np.log(times) - log_max
    p = w * np.exp(beta * y)
    p = p / p.sum()
    mean = p @ y
    failed_mean = (w[failed] @ y[failed]) / w[failed].sum()
    value = mean - 1 / beta - failed_mean
    slope = p @ (y - mean)**2 + 1 / beta**2
    return value, slope, mean + log_max


def scale_at(beta, times, failed, weights=None):
    w = np.ones(len(times)) if weights is None else weights
    top = times.max()
    total = w @ (times / top)**beta
    return top * (total / w[failed].sum())**(1 / beta)


def fit(times, failed, weights=None):
    """Bracketed Newton solution; also return the iteration history."""
    w = np.ones(len(times)) if weights is None else weights
    if not np.any(failed):
        raise ValueError("At least one failure is required")
    gap = np.log(times.max()) - np.average(np.log(times[failed]),
                                         weights=w[failed])
    if gap <= 1e-14:
        raise ValueError("No finite maximum-likelihood slope")
    low = 1 / gap
    high = 2 * low
    while profile(high, times, failed, w)[0] < 0:
        high *= 2
    beta = low
    history = []
    for _ in range(100):
        value, slope, _ = profile(beta, times, failed, w)
        history.append((beta, value))
        step = -value / slope
        if abs(step) < 1e-11 * beta:
            beta += step
            return beta, scale_at(beta, times, failed, w), history
        if value < 0:
            low = beta
        else:
            high = beta
        trial = beta + step
        beta = trial if low <= trial <= high else (low + high) / 2
    raise RuntimeError("Slope iteration did not converge")


def fit_failures(times):
    return fit(times, np.ones(len(times), dtype=bool))


def log_likelihood(beta, eta, times, failed):
    return (weibull_min.logpdf(times[failed], beta, scale=eta).sum()
            + weibull_min.logsf(times[~failed], beta, scale=eta).sum())


def standard_errors(beta, eta, times, failed):
    _, slope, mean = profile(beta, times, failed)
    r = failed.sum()
    variance_beta = 1 / (r * slope)
    variance_log_eta = (1 / (r * beta**2)
                        + ((mean - np.log(eta)) / beta)**2 * variance_beta)
    return np.sqrt(variance_beta), np.sqrt(variance_log_eta)


def early_time(beta, eta, probability):
    return eta * (-np.log1p(-probability))**(1 / beta)


# Simulated experiment
rng = np.random.default_rng(731)
true_beta, true_eta, stop, n = 2.0, 200.0, 120.0, 40
life = np.round(true_eta * rng.weibull(true_beta, n), 1)
failed = life < stop
times = np.minimum(life, stop)
r = int(failed.sum())
assert 2 <= r <= n // 2
beta, eta, history = fit(times, failed)
drop_beta, drop_eta, _ = fit_failures(times[failed])
se_beta, se_log_eta = standard_errors(beta, eta, times, failed)
assert drop_eta < stop < eta and drop_beta > beta

# Direct maximization starts from the density and survival definitions.
direct = minimize(
    lambda x: -log_likelihood(np.exp(x[0]), np.exp(x[1]), times, failed),
    [0.2, np.log(stop)], method="Nelder-Mead",
    options={"xatol": 1e-9, "fatol": 1e-11, "maxiter": 3000})
direct_beta, direct_eta = np.exp(direct.x)
assert np.allclose([direct_beta, direct_eta], [beta, eta], rtol=2e-5)

# Numerical derivatives test the profile equation and its monotonic slope.
for b in [0.7, 1.5, 3.0, 6.0]:
    h = 1e-5
    up = log_likelihood(b + h, scale_at(b + h, times, failed), times, failed)
    down = log_likelihood(b - h, scale_at(b - h, times, failed), times, failed)
    g, slope, _ = profile(b, times, failed)
    assert np.isclose((up - down) / (2 * h), -r * g, rtol=1e-5, atol=1e-5)
    difference = (profile(b + h, times, failed)[0]
                  - profile(b - h, times, failed)[0]) / (2 * h)
    assert np.isclose(difference, slope, rtol=1e-5)

# A finite-difference Hessian independently tests the standard errors.
center = np.array([beta, np.log(eta)])
hessian = np.zeros((2, 2))
h = 1e-3
for i in range(2):
    for j in range(2):
        for si in (-1, 1):
            for sj in (-1, 1):
                x = center.copy()
                x[i] += si * h
                x[j] += sj * h
                hessian[i, j] += si * sj * log_likelihood(
                    x[0], np.exp(x[1]), times, failed) / (4 * h**2)
numerical_errors = np.sqrt(np.diag(np.linalg.inv(-hessian)))
assert np.allclose(numerical_errors, [se_beta, se_log_eta], rtol=1e-3)

# Repeated experiments test both sample-by-sample order and estimator bias.
results = []
half_count = 0
for _ in range(2000):
    sample = true_eta * rng.weibull(true_beta, n)
    mask = sample < stop
    if mask.sum() < 2:
        continue
    observed = np.minimum(sample, stop)
    b_full, e_full, _ = fit(observed, mask)
    b_drop, e_drop, _ = fit_failures(sample[mask])
    assert b_drop > b_full and e_drop < stop
    if mask.sum() <= n / 2:
        assert e_full > stop
        half_count += 1
    results.append((b_full, e_full, b_drop, e_drop))
results = np.array(results)
assert results[:, 3].mean() < true_eta
assert abs(np.median(results[:, 1]) / true_eta - 1) < 0.10

# Dimensionless population limit, z=(t/eta)**beta, on probability midpoints.
midpoints = (np.arange(20000) + 0.5) / 20000


def discarded_population(survivor_fraction):
    z = -np.log1p(-midpoints * (1 - survivor_fraction))
    k, scale, _ = fit_failures(z)
    return k, scale


fractions = [0.9, 0.5, 0.1, 0.01]
table = [discarded_population(s) for s in fractions]
assert all(row[1] < 1 for row in table)
survival_at_stop = np.exp(-(stop / true_eta)**true_beta)
k, z_scale = discarded_population(survival_at_stop)
limit_beta = true_beta * k
limit_eta = true_eta * z_scale**(1 / true_beta)
large = true_eta * rng.weibull(true_beta, 200000)
large_beta, large_eta, _ = fit_failures(large[large < stop])
assert np.allclose([large_beta, large_eta], [limit_beta, limit_eta], rtol=0.02)

golden = (1 + np.sqrt(5)) / 2
rare_k, rare_scale = discarded_population(0.9999)
rare_stop = -np.log(0.9999)
rare_factor = (golden + 1)**(-1 / golden)
assert np.isclose(rare_k, golden, rtol=1e-3)
assert np.isclose(rare_scale / rare_stop, rare_factor, rtol=1e-3)

probability = 1e-4
true_early = early_time(true_beta, true_eta, probability)
limit_early = early_time(limit_beta, limit_eta, probability)
assert limit_early > true_early

# A late survivor can lower refitted eta, although not eta at fixed slope.
many = -np.log1p(-(np.arange(100000) + 0.5) / 100000)
without_beta, without_eta, _ = fit_failures(many)
with_late = np.append(many, 200.0)
late_mask = np.append(np.ones(len(many), dtype=bool), False)
with_beta, with_eta, _ = fit(with_late, late_mask)
fixed_late = scale_at(without_beta, with_late, late_mask)
assert with_eta < without_eta < fixed_late


# Deterministic large-sample fits size departures from one Weibull population.
def population_fit(population_times, weights):
    mask = population_times < stop
    return fit(np.minimum(population_times, stop), mask, weights)[:2]


unit_z = -np.log1p(-(np.arange(8000) + 0.5) / 8000)
clean = true_eta * unit_z**(1 / true_beta)
clean_weights = np.full(len(clean), 1 / len(clean))
clean_fit = population_fit(clean, clean_weights)
assert np.allclose(clean_fit, [true_beta, true_eta], rtol=2e-3)

thickness_nm, oxide_voltage, temperature = 3.0, 3.9, 398.0
exponent, thickness_spread = 40.0, 0.005
nodes, node_weights = np.polynomial.hermite_e.hermegauss(15)
node_weights = node_weights / node_weights.sum()
log_spread = exponent * thickness_spread
spread_times = (np.exp(log_spread * nodes)[:, None] * clean).ravel()
spread_weights = (node_weights[:, None] * clean_weights).ravel()
spread_fit = population_fit(spread_times, spread_weights)

extrinsic_fraction, extrinsic_eta = 0.01, 2.0
mixed_times = np.concatenate([clean, extrinsic_eta * unit_z])
mixed_weights = np.concatenate([(1 - extrinsic_fraction) * clean_weights,
                                extrinsic_fraction * clean_weights])
extrinsic_fit = population_fit(mixed_times, mixed_weights)

read_times = np.where(failed, np.ceil(times), stop)
read_beta, read_eta, _ = fit(read_times, failed)

activation_eV = 0.7
boltzmann_eV = const.k / const.e
temperature_change = np.exp(activation_eV / boltzmann_eV
                            * (1 / temperature - 1 / (temperature + 1))) - 1

# Triangular-barrier tunnelling, series voltage drop and disk self-heating.
field = oxide_voltage / (thickness_nm * 1e-9)
barrier = 3.1 * const.e
mass = 0.42 * const.m_e
action = (8 * np.pi * np.sqrt(2 * mass) * barrier**1.5
          / (3 * const.h * const.e * field))
exit_point = barrier / (const.e * field)
integral = quad(lambda x: 2 * np.sqrt(2 * mass * barrier * (1 - x))
                / const.hbar * exit_point, 0, 1)[0]
assert np.isclose(action, integral, rtol=1e-7)
current_density = (const.e**3 * field**2 * const.m_e
                   / (8 * np.pi * const.h * barrier * mass) * np.exp(-action))
area_cm2, resistance, conductivity = 1e-5, 100.0, 100.0
area = area_cm2 * 1e-4
current = current_density * area
voltage_drop = current * resistance
voltage_change = (1 - voltage_drop / oxide_voltage)**(-exponent) - 1
radius = np.sqrt(area / np.pi)
heating = current * oxide_voltage / (4 * conductivity * radius)

print(f"True slope {true_beta:.1f}; true eta {true_eta:.1f} s; stop {stop:.1f} s")
print(f"Devices {n}; failures {r}; survivors {n-r}")
ordered = np.sort(times[failed])
for start in range(0, r, 7):
    print("Failure times (s):", " ".join(f"{t:.1f}" for t in ordered[start:start+7]))
for index, (b, g) in enumerate(history):
    print(f"Newton {index}: slope {b:.8f}, g {g:.3e}")
print(f"Censored fit: slope {beta:.4f}, eta {eta:.2f} s")
print(f"Direct fit: slope {direct_beta:.4f}, eta {direct_eta:.2f} s")
print(f"Standard errors: slope {se_beta:.4f}, ln eta {se_log_eta:.4f}")
print(f"Failures only: slope {drop_beta:.4f}, eta {drop_eta:.2f} s")
fixed_full = scale_at(true_beta, times, failed)
fixed_drop = scale_at(true_beta, times[failed], np.ones(r, dtype=bool))
assert fixed_drop < fixed_full
print(f"Eta at fixed slope 2: all {fixed_full:.2f} s, failures {fixed_drop:.2f} s")
print(f"0.01% time, censored fit: {early_time(beta, eta, probability):.3f} s")
print(f"0.01% time, failures only: {early_time(drop_beta, drop_eta, probability):.3f} s")
print(f"Repeated samples {len(results)}; at most half failed {half_count}")
print(f"Censored eta: mean {results[:,1].mean():.2f}, median {np.median(results[:,1]):.2f} s")
print(f"Failures-only eta: mean {results[:,3].mean():.2f}, max {results[:,3].max():.2f} s")
print(f"Mean slopes: censored {results[:,0].mean():.3f}, failures {results[:,2].mean():.3f}")
print(f"Scatter of censored ln eta: {np.log(results[:,1]).std():.4f}")
print(f"Survival probability at stop: {survival_at_stop:.4f}")
print(f"Discarded large-sample limit: slope {limit_beta:.4f}, eta {limit_eta:.2f} s")
print(f"Random large-sample check: slope {large_beta:.4f}, eta {large_eta:.2f} s")
print(f"0.01% times: true {true_early:.3f} s, discarded limit {limit_early:.3f} s")
for s, (ratio, scale) in zip(fractions, table):
    print(f"Surviving {s:.2f}: slope ratio {ratio:.4f}, (eta ratio)^beta {scale:.4f}")
print(f"Rare-failure limit: slope ratio {golden:.5f}, scale factor {rare_factor:.5f}")
print(f"Late case: {len(many)} failures, survivor at dimensionless time {with_late[-1]:.0f}")
print(f"Late-case slopes: without {without_beta:.6f}, with {with_beta:.6f}")
print(f"Late-case eta: without {without_eta:.6f}, with {with_eta:.6f}, fixed {fixed_late:.6f}")
print(f"Oxide {thickness_nm:.1f} nm, {oxide_voltage:.1f} V, {field/1e8:.1f} MV/cm, {temperature:.0f} K")
print(f"Rough field exponent {exponent:.0f}; thickness spread {100*thickness_spread:.1f}%")
print(f"Thickness-spread fit: slope {spread_fit[0]:.3f}, eta {spread_fit[1]:.2f} s")
print(f"Extrinsic {100*extrinsic_fraction:.0f}%, eta {extrinsic_eta:.0f} s, slope 1")
print(f"Extrinsic-mixture fit: slope {extrinsic_fit[0]:.3f}, eta {extrinsic_fit[1]:.2f} s")
print(f"One-second readings: slope {read_beta:.4f}, eta {read_eta:.2f} s")
print(f"Activation {activation_eV:.1f} eV; 1 K error changes eta {100*temperature_change:.2f}%")
print(f"Barrier {barrier/const.e:.1f} eV; mass {mass/const.m_e:.2f} electron masses")
print(f"Tunnelling {current_density/1e4:.3f} A/cm2; area {area_cm2:.1e} cm2")
print(f"Series {resistance:.0f} ohm: drop {1000*voltage_drop:.3f} mV, eta change {100*voltage_change:.2f}%")
print(f"Conductivity {conductivity:.0f} W/(m K); self-heating {1000*heating:.3f} mK")
print("finished without a failed check")
```

Output:

```
True slope 2.0; true eta 200.0 s; stop 120.0 s
Devices 40; failures 17; survivors 23
Failure times (s): 29.5 33.4 39.7 47.0 51.9 54.4 57.4
Failure times (s): 59.3 67.8 83.2 84.5 95.3 101.8 105.2
Failure times (s): 112.3 114.4 115.2
Newton 0: slope 1.74063172, g -8.161e-02
Newton 1: slope 1.95728728, g -8.676e-03
Newton 2: slope 1.98612989, g -1.213e-04
Newton 3: slope 1.98654461, g -2.438e-08
Newton 4: slope 1.98654469, g -9.992e-16
Censored fit: slope 1.9865, eta 160.83 s
Direct fit: slope 1.9865, eta 160.83 s
Standard errors: slope 0.4486, ln eta 0.1472
Failures only: slope 2.8515, eta 83.02 s
Eta at fixed slope 2: all 160.44 s, failures 79.10 s
0.01% time, censored fit: 1.559 s
0.01% time, failures only: 3.284 s
Repeated samples 2000; at most half failed 1997
Censored eta: mean 209.35, median 195.35 s
Failures-only eta: mean 85.64, max 111.59 s
Mean slopes: censored 2.182, failures 3.443
Scatter of censored ln eta: 0.2298
Survival probability at stop: 0.6977
Discarded large-sample limit: slope 3.0181, eta 86.16 s
Random large-sample check: slope 3.0262, eta 86.14 s
0.01% times: true 2.000 s, discarded limit 4.074 s
Surviving 0.90: slope ratio 1.5842, (eta ratio)^beta 0.0570
Surviving 0.50: slope ratio 1.4236, (eta ratio)^beta 0.3344
Surviving 0.10: slope ratio 1.1645, (eta ratio)^beta 0.7821
Surviving 0.01: slope ratio 1.0360, (eta ratio)^beta 0.9669
Rare-failure limit: slope ratio 1.61803, scale factor 0.55167
Late case: 100000 failures, survivor at dimensionless time 200
Late-case slopes: without 1.000009, with 0.994275
Late-case eta: without 1.000000, with 0.999527, fixed 1.002000
Oxide 3.0 nm, 3.9 V, 13.0 MV/cm, 398 K
Rough field exponent 40; thickness spread 0.5%
Thickness-spread fit: slope 1.971, eta 196.64 s
Extrinsic 1%, eta 2 s, slope 1
Extrinsic-mixture fit: slope 1.605, eta 224.96 s
One-second readings: slope 2.0106, eta 160.39 s
Activation 0.7 eV; 1 K error changes eta 5.25%
Barrier 3.1 eV; mass 0.42 electron masses
Tunnelling 1.695 A/cm2; area 1.0e-05 cm2
Series 100 ohm: drop 1.695 mV, eta change 1.75%
Conductivity 100 W/(m K); self-heating 9.262 mK
finished without a failed check
```
